# Threshold voltage spread from random dopants in a 20 nm channel: a program that tests the result

```python
# Result under test: random dopants in a MOS channel give a threshold spread
#   sigma = (q/C) sqrt(N W / (3 L B)),  W = sqrt(2 eps psi/(q N)),
#   psi = 2 (kT/q) ln(N/ni)
# q: elementary charge, C: gate capacitance per area, N: acceptor density,
# W: depletion depth, L, B: channel length and width, eps: channel permittivity,
# psi: surface potential at threshold, ni: intrinsic density.
# SI units inside unless noted, with energies in eV and masses in m_e;
# engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import splu
from scipy.special import ai_zeros, expit

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
nm = 1e-9

# Inputs: device of the example and rough typical material values
L = B = 20 * nm
N = 5e24
tox = 1 * nm
T = 300.0
T_hot = 358.0
ni = 1e16
eps_r, eps_ox_r = 11.7, 3.9
gap = 1.12
Nv = 2.7e25
mass_normal = 0.92
barrier, mass_oxide = 3.1, 0.4
site_density = 5e28
drain_bias, built_in = 0.8, 1.1

eps = eps_r * const.epsilon_0
C = eps_ox_r * const.epsilon_0 / tox
vt = kB * T / q


def surface_potential(doping):
    return 2 * vt * np.log(doping / ni)


def depletion_depth(doping, potential):
    return np.sqrt(2 * eps * potential / (q * doping))


def spread(doping, area, potential):
    depth = depletion_depth(doping, potential)
    return q / C * np.sqrt(doping * depth / (3 * area))


psi = surface_potential(N)
W = depletion_depth(N, psi)
area = L * B
sigma = spread(N, area, psi)
compact = (2 * eps * q**3 * N * psi) ** 0.25 / (C * np.sqrt(3 * area))
assert abs(compact / sigma - 1) < 1e-10


# Discrete dopants: the depletion edge is found anew for every sample
rng = np.random.default_rng(7)


def sampled_spread(doping, gate_area, samples):
    potential = surface_potential(doping)
    rate = doping * gate_area
    mean = rate * depletion_depth(doping, potential)
    columns = int(1.6 * mean + 12 * np.sqrt(mean) + 10)
    depths = np.cumsum(rng.exponential(1 / rate, (samples, columns)), axis=1)
    moments = np.cumsum(depths, axis=1)
    target = eps * gate_area * potential / q
    full = (moments < target).sum(axis=1)
    assert full.max() < columns
    rows = np.arange(samples)
    before = moments[rows, full] - depths[rows, full]
    count = full + (target - before) / depths[rows, full]
    return np.std(q * count / (gate_area * C))


sigma_sampled = sampled_spread(N, area, 50000)
assert abs(sigma_sampled / sigma - 1) < 0.05  # finite dopant number
for doping, scale in ((N, 16), (1e24, 16)):
    sampled = sampled_spread(doping, scale * area, 6000)
    formula = spread(doping, scale * area, surface_potential(doping))
    assert abs(sampled / formula - 1) < 0.04  # sampling noise near 1 percent


# Electron ground state in the depletion potential, hard wall at the oxide
def ground_state(potential_eV):
    x = np.linspace(0, 10 * nm, 3002)[1:-1]
    h = x[1] - x[0]
    hop = hbar**2 / (2 * mass_normal * m0 * h**2 * q)
    energy, wave = eigh_tridiagonal(
        2 * hop + potential_eV(x), -hop * np.ones(len(x) - 1),
        select="i", select_range=(0, 0))
    density = wave[:, 0] ** 2
    return energy[0], np.sum(x * density) / np.sum(density)


field = q * N * W / eps
E_tri, z_tri = ground_state(lambda x: field * x)
E_airy = -ai_zeros(1)[0][0] * (
    (hbar * q * field) ** 2 / (2 * mass_normal * m0)) ** (1 / 3) / q
assert abs(E_tri / E_airy - 1) < 0.003
assert abs(z_tri / (2 * E_airy / (3 * field)) - 1) < 0.003
E0, centroid = ground_state(lambda x: psi * (1 - (1 - x / W) ** 2))


# Gate voltage with an added acceptor sheet, potential fixed at read_depth
def gate_voltage(sheet, x, read_depth):
    fixed = N * (W - read_depth) ** 2 / 2

    def mismatch(edge):
        moment = N * (edge - read_depth) ** 2 / 2
        return (moment + sheet * max(x - read_depth, 0)) / fixed - 1

    edge = brentq(mismatch, read_depth, 2 * W, xtol=1e-19, rtol=1e-14)
    surface = q / eps * (N * edge**2 / 2 + sheet * x)
    return surface + q * (N * edge + sheet) / C


def numerical_weight(x, read_depth):
    step = 1e-4 * N * W
    change = gate_voltage(step, x, read_depth) - gate_voltage(-step, x, read_depth)
    return change * C / (2 * step * q)


def centroid_weight(x, z):
    if x < z:
        return 1 + C * x / eps
    return (1 + C * z / eps) * (W - x) / (W - z)


for fraction in (0.02, 0.2, 0.5, 0.8):
    x = fraction * W
    assert abs(numerical_weight(x, 0) - (1 - fraction)) < 1e-4
    assert abs(numerical_weight(x, centroid) - centroid_weight(x, centroid)) < 1e-4

nodes, gauss = np.polynomial.legendre.leggauss(200)


def integrate_depth(function, low, high):
    points = (high + low) / 2 + (high - low) / 2 * nodes
    return (high - low) / 2 * sum(g * function(p) for g, p in zip(gauss, points))


def square_weight(x):
    return numerical_weight(x, centroid) ** 2


quantum_integral = (integrate_depth(square_weight, 0, centroid)
                    + integrate_depth(square_weight, centroid, W))
quantum_factor = np.sqrt(3 * quantum_integral / W)


# Spread relative to sigma with grounded source and drain planes (mode sum)
def junction_factor(length, z, reading):
    n = np.arange(1, 200, 2)
    k = n * np.pi / length
    c = C / eps
    if reading == "average":
        source = 4 / (n * np.pi)
    else:
        source = 2 / length * np.sin(n * np.pi / 2)

    def upper(x):
        return np.cosh(k * x) + c / k * np.sinh(k * x)

    def lower(x):
        return np.sinh(k * (W - x))

    slope = (k * np.sinh(k * z) + c * np.cosh(k * z)) / upper(z)
    amplitude = source / (slope + k / np.tanh(k * (W - z)))
    surface = np.sum(amplitude / upper(z) * 2 * length / (n * np.pi))
    square = integrate_depth(lambda x: (lower(x) / lower(z)) ** 2, z, W)
    if z > 0:
        square = square + integrate_depth(
            lambda x: (upper(x) / upper(z)) ** 2, 0, z)
    total = length / 2 * np.sum(amplitude**2 * square)
    return np.sqrt(3 * length * total / (W * surface**2))


assert abs(junction_factor(100 * L, 0, "average") - 1) < 0.03
assert abs(junction_factor(100 * L, centroid, "average") / quantum_factor - 1) < 0.03


# Two-dimensional finite-volume Poisson operator; lengths in nm
def poisson_operator(nx, ny, grounded):
    hx, hy = W / nm / nx, L / nm / ny
    main = 2 * np.ones(nx) / hx
    main[0] = 1 / hx + C / eps * nm
    off = -np.ones(nx - 1) / hx
    stiff_x = diags([off, main, off], [-1, 0, 1])
    mass_x = hx * np.ones(nx)
    mass_x[0] = hx / 2
    my = ny - 1 if grounded else ny
    main_y = 2 * np.ones(my) / hy
    if not grounded:
        main_y[0] = main_y[-1] = 1 / hy
    off_y = -np.ones(my - 1) / hy
    stiff_y = diags([off_y, main_y, off_y], [-1, 0, 1])
    matrix = kron(stiff_x, hy * diags([np.ones(my)], [0]))
    matrix = matrix + kron(diags([mass_x], [0]), stiff_y)
    return splu(matrix.tocsc()), mass_x, hx, hy, my


nx, ny = 160, 160
solver, mass_x, hx, hy, my = poisson_operator(nx, ny, True)
for row in (0, 10):
    for reading in ("average", "barrier"):
        load = np.zeros((nx, my))
        if reading == "average":
            load[row] = hy
        else:
            load[row, ny // 2 - 1] = 1
        response = solver.solve(load.ravel()).reshape(nx, my)
        surface = response[0].sum() * hy
        total = np.sum(mass_x[:, None] * response**2) * hy
        direct = np.sqrt(3 * (L / nm) * total / ((W / nm) * surface**2))
        modes = junction_factor(L, row * hx * nm, reading)
        assert abs(direct / modes - 1) < 0.02  # grid error at line source

# Insulating sides: lateral position of a dopant must not matter for the
# surface potential averaged over the channel
solver, mass_x, hx, hy, my = poisson_operator(60, 60, False)
gate_load = np.zeros((60, my))
gate_load[0] = hy / (L / nm)
gate_response = solver.solve(gate_load.ravel()).reshape(60, my)[0].mean()
for row, column in ((6, 3), (6, 30), (33, 50)):
    load = np.zeros((60, my))
    load[row, column] = 1
    response = solver.solve(load.ravel()).reshape(60, my)[0].mean()
    assert abs(response / gate_response - (1 - row / 60)) < 1e-7


# Nonlinear Poisson equation with holes; Debye length and kT/q as units
debye = np.sqrt(eps * vt / (q * N))
grid = np.linspace(0, 25, 5001)
h = grid[1]


def solve_holes(extra):
    edge = W / debye
    u = psi / vt * np.clip(1 - grid / edge, 0, None) ** 2
    for _ in range(200):
        inner = u[1:-1]
        residual = ((u[2:] - 2 * inner + u[:-2]) / h**2
                    - 1 - extra[1:-1] + np.exp(-inner))
        bands = np.ones((3, len(inner))) / h**2
        bands[1] = -2 / h**2 - np.exp(-inner)
        step = np.clip(solve_banded((1, 1), bands, -residual), -2, 2)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("nonlinear Poisson solver did not converge")
    return u, np.trapezoid(1 + extra - np.exp(-u), grid) if hasattr(
        np, "trapezoid") else np.trapz(1 + extra - np.exp(-u), grid)


def hole_field(u):
    return np.sqrt(2 * np.maximum(u - 1 + np.exp(-u), 0))


base, base_charge = solve_holes(np.zeros_like(grid))
assert abs(base_charge / hole_field(psi / vt) - 1) < 0.002
for fraction in (0.2, 0.5, 0.8, 1.0):
    index = int(round(fraction * W / debye / h))
    sheet = np.zeros_like(grid)
    sheet[index] = 0.01 / h
    response = (solve_holes(sheet)[1] - solve_holes(-sheet)[1]) / 0.02
    expected = hole_field(base[index]) / hole_field(psi / vt)
    assert abs(response - expected) < 0.004
hole_integral = quad(hole_field, 0, psi / vt)[0] / hole_field(psi / vt) ** 2
hole_factor = np.sqrt(3 * hole_integral * debye / W)

# Further neglected effects
ni_hot = ni * (T_hot / T) ** 1.5 * np.exp(
    gap * q / (2 * kB) * (1 / T - 1 / T_hot))
psi_hot = 2 * kB * T_hot / q * np.log(N / ni_hot)
sigma_hot = spread(N, area, psi_hot)


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda s: 2 * s**2 * expit(eta - s**2), 0, 8)[0]


eta = brentq(lambda e: fermi_half(e) - N / Nv, -10, 5)
degeneracy_shift = vt * (eta - np.log(N / Nv))
oxide_drop = q * N * W / C
wave_factor = 2 * np.sqrt(2 * mass_oxide * m0 * q) / hbar
exponent = wave_factor * tox * quad(
    lambda s: np.sqrt(barrier - oxide_drop * s), 0, 1)[0]
junction_field = np.sqrt(2 * q * N * (built_in + drain_bias) / eps)

mean_weight = quad(lambda s: 1 - s, 0, 1)[0]
mean_square = quad(lambda s: (1 - s) ** 2, 0, 1)[0]
number_share = mean_weight**2 / mean_square
average = junction_factor(L, 0, "average")
line = junction_factor(L, 0, "barrier")
average_q = junction_factor(L, centroid, "average")
line_q = junction_factor(L, centroid, "barrier")
assert 0.035 < sigma < 0.045


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Channel length and width", L / nm, "nm")
show("Acceptor density", N / 1e6, "cm^-3")
show("Equivalent oxide thickness", tox / nm, "nm")
show("Temperature", T, "K")
show("Relative permittivity, channel", eps_r)
show("Relative permittivity, oxide", eps_ox_r)
show("Intrinsic density (rough)", ni / 1e6, "cm^-3")
show("Thermal voltage", vt * 1e3, "mV")
show("Surface potential at threshold", psi, "V")
show("Depletion depth", W / nm, "nm")
show("Gate capacitance", C * 100, "uF/cm2")
show("Mean dopant number in depletion box", N * W * area)
show("Voltage step of one surface dopant", q / (C * area) * 1e3, "mV")
show("Threshold spread, formula", sigma * 1e3, "mV")
show("Threshold spread, formula", sigma, "V")
show("Threshold spread, discrete sampling", sigma_sampled * 1e3, "mV", 3)
show("Spread if every dopant had weight one",
     q / C * np.sqrt(N * W / area) * 1e3, "mV")
show("Variance share of dopant number", number_share * 100, "%")
show("Variance share of dopant depth", (1 - number_share) * 100, "%")
show("Spread with junctions, channel average", sigma * average * 1e3, "mV", 3)
show("Spread with junctions, mid-channel line", sigma * line * 1e3, "mV", 3)
show("Electron mass normal to oxide (rough)", mass_normal, "m_e")
show("Electron ground level above band edge", E0, "eV", 3)
show("Electron centroid depth", centroid / nm, "nm", 3)
show("Spread with centroid, no junctions", sigma * quantum_factor * 1e3, "mV", 3)
show("Spread with centroid and junctions, average", sigma * average_q * 1e3, "mV", 3)
show("Spread with centroid and junctions, line", sigma * line_q * 1e3, "mV", 3)
show("Spread change without junctions if potential rises by ground level",
     ((1 + E0 / psi) ** 0.25 - 1) * 100, "%", 2)
show("Spread change from hole tail", (hole_factor - 1) * 100, "%", 2)
show("Valence density of states (rough)", Nv / 1e6, "cm^-3")
show("Fermi level shift from hole degeneracy", degeneracy_shift * 1e3, "mV", 2)
show("Temperature of use", T_hot, "K")
show("Spread at temperature of use", sigma_hot * 1e3, "mV")
show("Host site density (rough)", site_density / 1e6, "cm^-3")
show("Fraction of host sites holding a dopant", N / site_density, "", 2)
show("Band gap (rough)", gap, "eV")
show("Surface field in channel", field / 1e8, "MV/cm", 3)
show("Oxide field at threshold", oxide_drop / tox / 1e8, "MV/cm", 3)
show("Oxide voltage drop at threshold", oxide_drop, "V", 3)
show("Oxide barrier (rough)", barrier, "eV")
show("Oxide tunnelling mass (rough)", mass_oxide, "m_e")
show("WKB transmission through plain oxide", np.exp(-exponent), "", 2)
show("Drain bias for junction check", drain_bias, "V")
show("Built-in potential of drain junction (rough)", built_in, "V")
show("Peak drain junction field", junction_field / 1e8, "MV/cm", 3)
show("Gap tunnelling length at that field", gap / junction_field / nm, "nm", 3)
print("PASS")
```

Printed output:

```
Channel length and width: 20 nm
Acceptor density: 5e+18 cm^-3
Equivalent oxide thickness: 1 nm
Temperature: 300 K
Relative permittivity, channel: 11.7
Relative permittivity, oxide: 3.9
Intrinsic density (rough): 1e+10 cm^-3
Thermal voltage: 25.85 mV
Surface potential at threshold: 1.036 V
Depletion depth: 16.37 nm
Gate capacitance: 3.453 uF/cm2
Mean dopant number in depletion box: 32.73
Voltage step of one surface dopant: 11.6 mV
Threshold spread, formula: 38.31 mV
Threshold spread, formula: 0.03831 V
Threshold spread, discrete sampling: 38.2 mV
Spread if every dopant had weight one: 66.36 mV
Variance share of dopant number: 75 %
Variance share of dopant depth: 25 %
Spread with junctions, channel average: 29 mV
Spread with junctions, mid-channel line: 41 mV
Electron mass normal to oxide (rough): 0.92 m_e
Electron ground level above band edge: 0.198 eV
Electron centroid depth: 1.1 nm
Spread with centroid, no junctions: 54.6 mV
Spread with centroid and junctions, average: 46.7 mV
Spread with centroid and junctions, line: 59.6 mV
Spread change without junctions if potential rises by ground level: 4.5 %
Spread change from hole tail: -0.46 %
Valence density of states (rough): 2.7e+19 cm^-3
Fermi level shift from hole degeneracy: 1.7 mV
Temperature of use: 358 K
Spread at temperature of use: 38.01 mV
Host site density (rough): 5e+22 cm^-3
Fraction of host sites holding a dopant: 0.0001
Band gap (rough): 1.12 eV
Surface field in channel: 1.27 MV/cm
Oxide field at threshold: 3.8 MV/cm
Oxide voltage drop at threshold: 0.38 V
Oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.4 m_e
WKB transmission through plain oxide: 1.6e-05
Drain bias for junction check: 0.8 V
Built-in potential of drain junction (rough): 1.1 V
Peak drain junction field: 1.71 MV/cm
Gap tunnelling length at that field: 6.53 nm
PASS
```
